**Silicon-vacancy phonon sideband from a density of Huang-Rhys factors**

The program computes the emission function A(E), where E is the zero-phonon energy minus the photon energy, by Fourier transforming the generating function G of a model density S(E). In this linear model A has unit area, and its mean equals λ, the integral of E S(E), at every temperature. The program asserts agreement of G with displaced-oscillator matrices, and of the norm, mean and variance with quadrature at 5 K and 300 K. It also tests the zero-temperature sideband against a marching solution that uses no Fourier transform, and the 300 K sideband against detailed balance. For the model parameters, λ is 102.2 meV and the zero-phonon weight at 5 K is 8.19 %, which becomes 10.11 % of the photons after cubic weighting. A 256 meV window keeps the norm at one but gives a mean of 18.85 meV, because the multiphonon tail wraps around. Further estimates size mode softening, a nearby orbital doublet and refractive-index dispersion for stated assumptions.

## Numerical check

```python
"""Phonon sideband of a colour centre from a density of Huang-Rhys factors.

Result under test: with S(E) the Huang-Rhys density (1/meV), n the Bose number
and E = E_ZPL - h nu the energy left in the lattice, the emission function is
  A(E) = (1/2 pi) int dtau exp(i E tau) G(tau),
  G(tau) = exp{ int de S(e) [(n+1)(exp(-i e tau)-1) + n (exp(i e tau)-1)] },
with unit area and mean energy int e S(e) de at every temperature.
tau is time divided by hbar (1/meV).  All energies are in meV.
The model density is a rough picture of the V1 line of the silicon vacancy
in 4H-SiC: an acoustic part and an optical part.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

MEV = 1e-3 * const.e
KB = const.k / MEV
HC = const.h * const.c / MEV * 1e9          # meV nm
H_FS = const.h / MEV * 1e15                 # meV fs

E_ZPL = 1440.0
S_AC, AC_TOP = 2.2, 80.0
S_OPT, OPT_LOW, OPT_TOP = 0.3, 92.0, 120.0
T_COLD, T_ROOM = 5.0, 300.0
STEP, POINTS = 0.05, 2**16


def hr_density(energy):
    """Huang-Rhys factor per meV; the two parts integrate to S_AC, S_OPT."""
    x = np.clip(energy / AC_TOP, 0, 1)
    width = OPT_TOP - OPT_LOW
    y = np.clip((energy - OPT_LOW) / width, 0, 1)
    return (12 * S_AC / AC_TOP * x * (1 - x)**2
            + 30 * S_OPT / width * y**2 * (1 - y)**2)


def two_sided_density(energy, kt):
    """Phonon creation at positive energy, absorption at negative energy."""
    density = hr_density(np.abs(energy))
    if kt == 0:
        return np.where(energy > 0, density, 0.0)
    result = np.full(energy.shape, 12 * S_AC / AC_TOP**2 * kt)
    nz = energy != 0
    exponent = np.clip(-energy[nz] / kt, -700, 700)
    result[nz] = density[nz] / np.abs(np.expm1(exponent))
    return result


def sideband(kt, step=STEP, points=POINTS):
    """Energies (FFT order), sideband (1/meV), zero-phonon weight."""
    energy = np.fft.fftfreq(points, 1 / (points * step))
    f_tau = step * np.fft.fft(two_sided_density(energy, kt))
    zpl = np.exp(-f_tau[0].real)
    band = np.fft.ifft(zpl * (np.exp(f_tau) - 1)) / step
    return energy, band.real, zpl


def cumulant(order, kt):
    """Adaptive quadrature; order 0 gives the thermal Huang-Rhys factor."""
    def integrand(e):
        thermal = 1.0
        if order % 2 == 0 and kt > 0:
            thermal = 1 / np.tanh(e / (2 * kt))
        return e**order * float(hr_density(e)) * thermal
    edges = [1e-9, 2.0, AC_TOP, OPT_LOW, OPT_TOP]
    return sum(quad(integrand, a, b, epsabs=1e-11, epsrel=1e-11)[0]
               for a, b in zip(edges[:-1], edges[1:]))


# --- Generating function of one displaced oscillator, from matrices ---
kt_room, kt_cold = KB * T_ROOM, KB * T_COLD
dim, mode, s_mode = 90, 40.0, 0.8
lower = np.diag(np.sqrt(np.arange(1.0, dim)), 1)
number = np.diag(np.arange(dim, dtype=float))
h_exc = mode * (number + np.sqrt(s_mode) * (lower + lower.T)
                + s_mode * np.eye(dim))
val, vec = np.linalg.eigh(h_exc)
prob = np.exp(-(val - val[0]) / kt_room)
prob /= prob.sum()
bose = 1 / np.expm1(mode / kt_room)
matrix_error = 0.0
for tau in (0.01, 0.037, 0.09, 0.2):
    left = (vec * (prob * np.exp(1j * val * tau))) @ vec.T
    right = np.exp(-1j * mode * np.arange(dim) * tau)
    from_matrix = np.sum(np.diag(left) * right)
    phase = np.exp(-1j * mode * tau)
    formula = np.exp(s_mode * ((bose + 1) * (phase - 1)
                               + bose * (np.conj(phase) - 1)))
    matrix_error = max(matrix_error, abs(from_matrix - formula))
assert matrix_error < 1e-8

# --- Norm, mean and variance against quadrature, cold and warm ---
reorg = cumulant(1, 0)
results = {}
for temp in (T_COLD, T_ROOM):
    kt = KB * temp
    energy, band, zpl = sideband(kt)
    s_thermal = cumulant(0, kt)
    norm = band.sum() * STEP + np.exp(-s_thermal)
    mean = (energy * band).sum() * STEP
    var = (energy**2 * band).sum() * STEP - mean**2
    assert abs(norm - 1) < 1e-5
    assert abs(mean - reorg) < 1e-3
    assert abs(var / cumulant(2, kt) - 1) < 1e-5
    assert band.min() > -1e-11
    results[temp] = (energy, band, zpl, s_thermal, norm, mean, var)

# --- Detailed balance of the room-temperature spectrum ---
warm = results[T_ROOM][1]
idx = np.arange(200, 2001, 200)
balance = warm[-idx] / warm[idx] * np.exp(idx * STEP / kt_room)
assert np.max(np.abs(balance - 1)) < 1e-6

# --- Whole sideband at zero temperature by marching, without Fourier ---
_, band_zero, _ = sideband(0.0)
coarse, ratio = 0.5, 10
grid = coarse * np.arange(1601)
kernel = grid * hr_density(grid)
march = np.zeros(grid.size)
w_zero = np.exp(-cumulant(0, 0))
for k in range(1, grid.size):
    memory = coarse * np.dot(kernel[1:k + 1], march[k - 1::-1])
    march[k] = (w_zero * kernel[k] + memory) / grid[k]
fft_at_grid = band_zero[:ratio * grid.size:ratio]
march_error = np.max(np.abs(march - fft_at_grid)) / band_zero.max()
assert march_error < 5e-4

# --- Wrap-around: the norm cannot see it, the mean can ---
windows = []
for points in (1024, 2048, 4096, 8192):
    e_w, b_w, z_w = sideband(kt_cold, 0.25, points)
    windows.append((0.25 * points, b_w.sum() * 0.25 + z_w,
                    (e_w * b_w).sum() * 0.25))
assert abs(windows[0][1] - 1) < 1e-9
assert abs(windows[0][2] - reorg) > 10
assert abs(windows[-1][2] - reorg) < 0.01

# --- Photon spectrum: weight by the cube of the photon energy ---
energy, band, zpl, s_cold, norm, mean, var = results[T_COLD]
photon = np.maximum(E_ZPL - energy, 0)
weighted = band * (photon / E_ZPL)**3
total = zpl + weighted.sum() * STEP
centre = E_ZPL - reorg
third_moment = (centre**3 + 3 * centre * cumulant(2, kt_cold)
                - cumulant(3, kt_cold))
assert abs(total * E_ZPL**3 / third_moment - 1) < 1e-5
zpl_share = zpl / total
mean_photon = (zpl * E_ZPL + (photon * weighted).sum() * STEP) / total
peak = np.argmax(band)
peak_weighted = np.argmax(weighted)

# --- Neglected: softer modes in the excited state (one effective mode) ---
s_total = cumulant(0, 0)
mode_eff = reorg / s_total
soft = 0.95
x = np.linspace(-15, 20, 35001)
dx = x[1] - x[0]
shift = np.sqrt(2 * s_total)
psi_g = np.pi**-0.25 * np.exp(-x**2 / 2)
psi_e = (soft / np.pi)**0.25 * np.exp(-soft * (x - shift)**2 / 2)
w_soft = (np.sum(psi_g * psi_e) * dx)**2
w_formula = (2 * np.sqrt(soft) / (1 + soft)
             * np.exp(-2 * s_total * soft / (1 + soft)))
assert abs(w_soft / w_formula - 1) < 1e-8
slope = np.gradient(psi_e, dx)
mean_soft = mode_eff * (np.sum(slope**2 + x**2 * psi_e**2) * dx / 2 - 0.5)

# --- Neglected: orbital doublet just above the emitting state ---
GAP = 4.0
filling = {}
for temp in (T_COLD, T_ROOM):
    r = 2 * np.exp(-GAP / (KB * temp))
    filling[temp] = r / (1 + r)


def doublet_mixing(s_each, quantum, levels=10):
    """Lowest state of singlet + doublet coupled by two modes.

    Returns its doublet weight and its zero-phonon singlet weight."""
    low = np.diag(np.sqrt(np.arange(1.0, levels)), 1)
    pos, num, one = low + low.T, low.T @ low, np.eye(levels)
    ham = np.kron(np.diag([0, GAP, GAP]), np.kron(one, one))
    ham += quantum * np.kron(np.eye(3), np.kron(num, one) + np.kron(one, num))
    for state, coord in ((1, np.kron(pos, one)), (2, np.kron(one, pos))):
        link = np.zeros((3, 3))
        link[0, state] = link[state, 0] = 1
        ham += np.sqrt(s_each) * quantum * np.kron(link, coord)
    ground = np.linalg.eigh(ham)[1][:, 0]
    return np.sum(ground[levels**2:]**2), ground[0]**2


weak = 1e-4
perturbative = 2 * weak * (mode_eff / (mode_eff + GAP))**2
assert abs(doublet_mixing(weak, mode_eff)[0] / perturbative - 1) < 0.01
S_MIX = 0.05
doublet_weight, singlet_zero = doublet_mixing(S_MIX, mode_eff)

# --- Neglected: refractive index falling by 1 % over 200 meV ---
index = 1 - 0.01 * energy / 200
total_n = zpl + (weighted * index).sum() * STEP
mean_n = (zpl * E_ZPL + (photon * weighted * index).sum() * STEP) / total_n

print(f"ZPL: {E_ZPL:.0f} meV = {HC / E_ZPL:.1f} nm")
print(f"acoustic part: S = {S_AC}, 0 to {AC_TOP:.0f} meV")
print(f"optical part: S = {S_OPT}, {OPT_LOW:.0f} to {OPT_TOP:.0f} meV")
print(f"total Huang-Rhys factor at 0 K: {s_total:.4f}")
print(f"lambda from quadrature: {reorg:.4f} meV")
print(f"energy step {STEP} meV, points {POINTS}")
print(f"energy window: {STEP * POINTS:.1f} meV")
print(f"time step: {H_FS / (STEP * POINTS):.3f} fs")
print(f"time span: {H_FS / STEP / 1000:.1f} ps")
for temp, res in results.items():
    print(f"{temp:.0f} K: kT = {KB * temp:.3f} meV")
    print(f"  thermal Huang-Rhys factor: {res[3]:.4f}")
    print(f"  zero-phonon weight: {100 * res[2]:.3f} %")
    print(f"  norm: {res[4]:.7f}")
    print(f"  mean lattice energy: {res[5]:.4f} meV")
    print(f"  standard deviation: {np.sqrt(res[6]):.2f} meV")
print("sideband at 5 K: E (meV), A (1/eV)")
for e_print in (10, 20, 40, 60, 80, 106, 140, 200, 300):
    print(f"  {e_print:4d}  {1000 * band[round(e_print / STEP)]:.4f}")
print(f"maximum of A at E = {energy[peak]:.1f} meV")
print(f"maximum of photon spectrum: E = {energy[peak_weighted]:.1f} meV")
print(f"  photon energy there: {photon[peak_weighted]:.1f} meV")
print(f"ZPL share of photons: {100 * zpl_share:.2f} %")
print(f"E_ZPL - lambda: {centre:.2f} meV")
print(f"mean photon energy, cubic weight: {mean_photon:.2f} meV")
print("window (meV), norm, mean (meV), step 0.25 meV, 5 K")
for w, nrm, mn in windows:
    print(f"  {w:6.0f}  {nrm:.6f}  {mn:9.4f}")
print(f"matrix test of G, largest error: {matrix_error:.1e}")
print(f"marching test, error / peak: {march_error:.1e}")
print(f"effective mode: {mode_eff:.2f} meV")
print(f"5 % softer: ZPL weight {100 * w_soft:.2f} %")
print(f"  against {100 * w_zero:.2f} % unsoftened, 0 K")
print(f"  change of mean: {mean_soft - reorg:.3f} meV")
print(f"doublet {GAP:.0f} meV above: filling at 5 K {filling[T_COLD]:.1e}")
print(f"  filling at 300 K: {100 * filling[T_ROOM]:.0f} %")
print(f"mixing, S = {S_MIX} per mode: doublet {100 * doublet_weight:.1f} %")
print(f"  ZPL weight multiplied by {singlet_zero:.3f}")
print(f"index drop: mean photon shift {mean_n - mean_photon:.2f} meV")
print("every check passed")
```

Printed output:

```
ZPL: 1440 meV = 861.0 nm
acoustic part: S = 2.2, 0 to 80 meV
optical part: S = 0.3, 92 to 120 meV
total Huang-Rhys factor at 0 K: 2.5000
lambda from quadrature: 102.2000 meV
energy step 0.05 meV, points 65536
energy window: 3276.8 meV
time step: 1.262 fs
time span: 82.7 ps
5 K: kT = 0.431 meV
  thermal Huang-Rhys factor: 2.5025
  zero-phonon weight: 8.188 %
  norm: 1.0000000
  mean lattice energy: 102.2000 meV
  standard deviation: 78.71 meV
300 K: kT = 25.852 meV
  thermal Huang-Rhys factor: 6.4327
  zero-phonon weight: 0.161 %
  norm: 1.0000000
  mean lattice energy: 102.2000 meV
  standard deviation: 88.96 meV
sideband at 5 K: E (meV), A (1/eV)
    10  2.6828
    20  4.3659
    40  5.9165
    60  5.6987
    80  4.7622
   106  5.3725
   140  3.6022
   200  1.7739
   300  0.3860
maximum of A at E = 46.8 meV
maximum of photon spectrum: E = 43.7 meV
  photon energy there: 1396.3 meV
ZPL share of photons: 10.11 %
E_ZPL - lambda: 1337.80 meV
mean photon energy, cubic weight: 1350.81 meV
window (meV), norm, mean (meV), step 0.25 meV, 5 K
     256  1.000000    18.8504
     512  1.000000    78.4220
    1024  1.000000   101.9815
    2048  1.000000   102.2000
matrix test of G, largest error: 2.8e-16
marching test, error / peak: 8.6e-05
effective mode: 40.88 meV
5 % softer: ZPL weight 8.75 %
  against 8.21 % unsoftened, 0 K
  change of mean: 0.027 meV
doublet 4 meV above: filling at 5 K 1.9e-04
  filling at 300 K: 63 %
mixing, S = 0.05 per mode: doublet 7.2 %
  ZPL weight multiplied by 0.926
index drop: mean photon shift 0.26 meV
every check passed
```
